# Sign restoration and field window for recovering Josephson current-density profiles: verification in Python

```python
"""Recovering a symmetric Josephson current profile J(x) from Ic(B).

Result under test: Ic = |F(k)|, F(k) = integral J(x) cos(kx) dx, with
k = 2 pi L B / Phi0. Reversing the sign of Ic at odd-order zeros restores F;
the cosine inversion up to k = K then returns J smoothed by sin(Kx)/(pi x).
For a two-level profile (j_in for |x|<b, j_out for b<|x|<a) with
0 < j_in < 2 j_out there is one simple node per flux window (n-1/2, n+1/2).
Units: um, uA, mT; J in uA/um. W = 2a is the junction width.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve
from scipy.special import sici, zeta

# Rough example parameters
width, gap_length, lead_length = 4.0, 0.4, 0.6      # um
half, inner = width / 2, 1.5                       # um
j_uniform, j_out, j_in = 0.25, 0.85, 0.05           # uA/um
temperature, cold, t_critical = 0.9, 0.05, 1.2      # K
transparency, sheet_resistance, diffusion = 0.7, 2.0, 0.004  # 1, ohm, m2/s
imbalance = 0.05
flux_quanta, per_quantum = 10, 20

phi0 = const.h / (2 * const.e)                      # Wb
phi0_mt = phi0 * 1e15                              # mT um2
magnetic_length = gap_length + lead_length
period = phi0_mt / (width * magnetic_length)        # mT
flux = np.arange(flux_quanta * per_quantum + 1) / per_quantum
field = flux * period
k = 2 * np.pi * magnetic_length * field / phi0_mt   # 1/um
k_max, dk = k[-1], k[1]

dx = 0.01
x = -half + dx * (np.arange(round(width / dx)) + 0.5)
phases = 2 * np.pi * np.arange(180) / 180
uniform = np.full(x.size, j_uniform)
edge = np.where(np.abs(x) > inner, j_out, j_in)


def critical_current(density, wavenumbers, relation=np.sin):
    """Largest total current over the free phase, from the definition."""
    local = np.outer(np.atleast_1d(wavenumbers), x)
    best = np.zeros(local.shape[0])
    for phase in phases:
        best = np.maximum(best, dx * (relation(phase + local) @ density))
    return best


def transform(q, outer_j, inner_j, a=half, b=inner):
    """Closed signed transform of the two-level profile."""
    return (2 * a * outer_j * np.sinc(q * a / np.pi)
            - 2 * b * (outer_j - inner_j) * np.sinc(q * b / np.pi))


def restore_signs(ic):
    """At each local minimum keep the smoothest choice of sign reversal."""
    signed, n = ic.copy(), len(ic)
    for j in range(3, n - 1):
        if ic[j] <= ic[j - 1] and ic[j] < ic[j + 1]:
            trials = []
            for start in (n, j, j + 1):
                trial = signed.copy()
                trial[start:] *= -1
                piece = trial[j - 3:min(j + 4, n)]
                trials.append((np.sum(np.diff(piece, 4) ** 2), start))
            signed[min(trials)[1]:] *= -1
    return signed


def invert(signed, positions, taper=False):
    """Trapezoid cosine inversion of data on the k grid."""
    weight = np.full(k.size, dk / np.pi)
    weight[[0, -1]] *= 0.5
    if taper:
        weight = weight * (1 - k / k_max)
    return np.cos(np.outer(positions, k)) @ (weight * signed)


def smoothed_strip(positions, a):
    """Unit strip |x|<a seen through the finite field window."""
    return (sici(k_max * (a + positions))[0]
            + sici(k_max * (a - positions))[0]) / np.pi


# Forward problem, sign restoration and inversion
grid = np.linspace(-3, 3, 1201)
recovered, signed_data = {}, {}
for name, density, jo, ji in (("uniform", uniform, j_uniform, j_uniform),
                              ("edge", edge, j_out, j_in)):
    ic = critical_current(density, k)
    exact = transform(k, jo, ji)
    assert np.max(np.abs(ic - np.abs(exact))) < 5e-4   # midpoint grid error
    signed_data[name] = restore_signs(ic)
    assert np.max(np.abs(signed_data[name] - exact)) < 1e-3
    recovered[name] = invert(signed_data[name], grid)
    expected = (jo * smoothed_strip(grid, half)
                - (jo - ji) * smoothed_strip(grid, inner))
    assert np.max(np.abs(recovered[name] - expected)) < 2e-3
    tapered = invert(signed_data[name], grid, taper=True)
    assert tapered.min() > -1e-3 and tapered.max() < max(jo, ji) + 1e-3
    recovered[name + " tapered"] = tapered
ic_edge = np.abs(signed_data["edge"])
unsigned = invert(ic_edge, grid)


# One node per flux window, and failure for a centre-heavy profile
def window_counts(outer_j, inner_j, b, windows=20):
    counts = []
    for n in range(1, windows + 1):
        u = np.pi * np.linspace(n - 0.5, n + 0.5, 401)
        values = transform(u, outer_j, inner_j, 1.0, b)
        counts.append(int(np.sum(values[1:] * values[:-1] < 0)))
    return counts


rng = np.random.default_rng(4)
for _ in range(200):
    assert window_counts(1.0, rng.uniform(0.02, 1.98),
                         rng.uniform(0.05, 0.95)) == [1] * 20
centre_heavy_first = window_counts(1.0, 3.0, 0.5)[0]
assert centre_heavy_first == 0

nodes = [brentq(lambda f: transform(2 * np.pi * f / width, j_out, j_in),
                n - 0.5, n + 0.5) for n in (1, 2, 3)]
k_node = 2 * np.pi * nodes[0] / width

# Triangle: double zeros, so strict alternation is wrong
peak = 1.0 / half
triangle = peak * (1 - np.abs(x) / half)
ic_triangle = critical_current(triangle, k)
smooth_signs = restore_signs(ic_triangle)
assert np.max(np.abs(smooth_signs - np.sinc(k * half / (2 * np.pi)) ** 2)) < 1e-3
alternating = ic_triangle * (-1.0) ** (np.arange(k.size) // (2 * per_quantum))
true_triangle = peak * np.clip(1 - np.abs(grid) / half, 0, None)
error_smooth = np.max(np.abs(invert(smooth_signs, grid) - true_triangle)) / peak
error_alternating = np.max(np.abs(invert(alternating, grid) - true_triangle)) / peak
assert error_alternating > 3 * error_smooth

# Unequal edges: even and odd transforms add in quadrature
unequal = edge + imbalance * j_out * np.sign(x) * (np.abs(x) > inner)
odd = 2 * imbalance * j_out * (np.cos(k[1:] * inner) - np.cos(k[1:] * half)) / k[1:]
quadrature = np.hypot(transform(k[1:], j_out, j_in), odd)
assert np.max(np.abs(critical_current(unequal, k[1:]) - quadrature)) < 1e-3
floor_unequal = critical_current(unequal, k_node)[0]


# Skewed current-phase relation of a short junction with one transparency
def gap_energy(t):
    """Interpolated weak-coupling gap in joules."""
    return 1.764 * const.k * t_critical * np.tanh(1.74 * np.sqrt(t_critical / t - 1))


def skewed_relation(t):
    ratio = gap_energy(t) / (2 * const.k * t)

    def raw(phase):
        level = np.sqrt(1 - transparency * np.sin(phase / 2) ** 2)
        return np.sin(phase) * np.tanh(ratio * level) / level
    top = np.max(raw(phases))
    return lambda phase: raw(phase) / top


skew = {}
fine = 2 * np.pi * np.arange(1440) / 1440
ideal_sign = np.sign(transform(k, j_out, j_in))
for t in (temperature, cold):
    relation = skewed_relation(t)
    a_m = [2 * np.mean(relation(fine) * np.sin(m * fine)) for m in range(1, 21)]
    floor = critical_current(edge, k_node, relation)[0]
    series = sum(a * transform(m * k_node, j_out, j_in) * np.sin(m * fine)
                 for m, a in enumerate(a_m, 1))
    assert abs(floor - np.max(series)) < 2e-3
    ic_skew = critical_current(edge, k, relation)
    change = np.max(np.abs(invert(ideal_sign * ic_skew, grid) - recovered["edge"]))
    share = np.mean(np.sign(restore_signs(ic_skew)) == ideal_sign)
    skew[t] = (a_m[1] / a_m[0], floor, change / j_out, share)

# Thin lead strip: Laplacian(psi) = 1, psi = 0 on the boundary
h = 0.01
nx, ny = round(width / h) - 1, round(lead_length / h) - 1


def second_difference(n):
    return diags([np.ones(n - 1), -2 * np.ones(n), np.ones(n - 1)], [-1, 0, 1])


laplacian = (kron(second_difference(nx), identity(ny))
             + kron(identity(nx), second_difference(ny))) / h ** 2
psi = spsolve(laplacian.tocsc(), np.ones(nx * ny)).reshape(nx, ny)
slope = (psi[:, -2] - 4 * psi[:, -1]) / (2 * h)
assert abs(slope[nx // 2] - lead_length / 2) < 1e-3
deficit_numeric = (lead_length / 2 * width - h * slope.sum()) / 2
end_shift = 7 * zeta(3) * lead_length ** 2 / (np.pi ** 3 * magnetic_length)
shift_numeric = 2 * deficit_numeric / magnetic_length
assert abs(shift_numeric / end_shift - 1) < 0.02       # finite-difference error

# Sizes of other neglected effects
delta = gap_energy(temperature)
sheet_inductance = const.hbar * sheet_resistance / (
    np.pi * delta * np.tanh(delta / (2 * const.k * temperature)))
pearl = 2 * sheet_inductance / const.mu_0 * 1e6
assert pearl > 3 * lead_length
ic_zero = ic_edge[0]
kinetic_flux = sheet_inductance * width / lead_length * ic_zero * 1e-6 / phi0
geometric_flux = const.mu_0 * width * 1e-6 * ic_zero * 1e-6 / phi0
thermal_current = 2 * const.e * const.k * temperature / const.hbar * 1e9
vortex_field = phi0_mt / lead_length ** 2
pair_breaking = diffusion * (const.e * field[-1] * 1e-3 * lead_length * 1e-6) ** 2 / (
    6 * const.hbar)

print(f"Width, gap, lead length: {width:.1f}, {gap_length:.1f}, {lead_length:.1f} um")
print(f"Effective magnetic length: {magnetic_length:.2f} um")
print(f"Edge profile: strips {half - inner:.2f} um wide, {j_out:.2f} uA/um; interior {j_in:.2f} uA/um")
print(f"Uniform profile density: {j_uniform:.2f} uA/um")
print(f"Ic(0), uniform and edge: {signed_data['uniform'][0]:.4f}, {ic_zero:.4f} uA")
print(f"Field for one flux quantum: {period:.4f} mT")
print(f"Largest field, field step: {field[-1]:.3f}, {field[1]:.5f} mT")
print(f"Number of field points: {k.size}")
print(f"K: {k_max:.3f} 1/um; length pi/K: {np.pi / k_max:.3f} um")
print(f"Repeat distance 2 pi/dk: {2 * np.pi / dk:.1f} um")
print("First edge nodes: " + ", ".join(f"{f:.4f}" for f in nodes) + " flux quanta")
print("First edge nodes: " + ", ".join(f"{f * period:.4f}" for f in nodes) + " mT")
print("Recovered J in uA/um: x/um, uniform, edge, edge tapered, edge without signs")
for position in (0.0, 1.0, 1.5, 1.75, 2.0, 2.25):
    i = np.argmin(np.abs(grid - position))
    print(f"  {position:.2f}  {recovered['uniform'][i]:.4f}  {recovered['edge'][i]:.4f}"
          f"  {recovered['edge tapered'][i]:.4f}  {unsigned[i]:.4f}")
print(f"Uniform profile overshoot: {100 * (recovered['uniform'].max() / j_uniform - 1):.2f} %")
outside = (np.abs(grid) >= inner) & (np.abs(grid) <= 2.5)
right = outside & (grid > 0)
edge_current = 2 * np.trapezoid(recovered["edge"][right], grid[right]) if hasattr(
    np, "trapezoid") else 2 * np.trapz(recovered["edge"][right], grid[right])
print(f"Edge current, true: {2 * (half - inner) * j_out:.4f} uA")
print(f"Edge current, recovered over 1.5 to 2.5 um on both sides: {edge_current:.4f} uA")
print(f"Triangle error, smoothness rule: {100 * error_smooth:.2f} % of peak")
print(f"Triangle error, strict alternation: {100 * error_alternating:.2f} % of peak")
print(f"Nodes in first window for j_in = 3 j_out, b = a/2: {centre_heavy_first}")
print(f"Edge imbalance: {100 * imbalance:.0f} %; first-node floor: {1e3 * floor_unequal:.2f} nA")
print(f"Transparency: {transparency:.2f}; critical temperature: {t_critical:.2f} K")
for t, (harmonic, floor, change, share) in skew.items():
    print(f"T = {t:.2f} K: second/first harmonic {harmonic:.4f}, first-node floor {1e3 * floor:.1f} nA")
    print(f"  profile change with ideal signs: {100 * change:.2f} % of edge density")
    print(f"  points given the right sign by smoothness rule: {100 * share:.1f} %")
print(f"Lead-end shift, formula and numerical: {end_shift:.4f}, {shift_numeric:.4f} um")
print(f"Lead sheet resistance: {sheet_resistance:.1f} ohm; diffusion: {diffusion * 1e4:.0f} cm2/s")
print(f"Lead sheet inductance: {sheet_inductance * 1e12:.2f} pH; Pearl length: {pearl:.2f} um")
print(f"Self-flux estimate, kinetic: {100 * kinetic_flux:.2f} % of a flux quantum")
print(f"Self-flux estimate, geometric: {100 * geometric_flux:.2f} % of a flux quantum")
print(f"Thermal current scale 2ekT/hbar: {thermal_current:.1f} nA")
print(f"Vortex-entry field estimate: {vortex_field:.2f} mT")
print(f"Gap at {temperature:.2f} K: {delta / const.e * 1e3:.4f} meV")
print(f"Pair breaking at largest field, averaged over the lead: {pair_breaking / const.e * 1e3:.4f} meV,"
      f" {100 * pair_breaking / delta:.1f} % of gap")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Width, gap, lead length: 4.0, 0.4, 0.6 um
Effective magnetic length: 1.00 um
Edge profile: strips 0.50 um wide, 0.85 uA/um; interior 0.05 uA/um
Uniform profile density: 0.25 uA/um
Ic(0), uniform and edge: 1.0000, 1.0000 uA
Field for one flux quantum: 0.5170 mT
Largest field, field step: 5.170, 0.02585 mT
Number of field points: 201
K: 15.708 1/um; length pi/K: 0.200 um
Repeat distance 2 pi/dk: 80.0 um
First edge nodes: 0.6159, 1.7280, 2.8624 flux quanta
First edge nodes: 0.3184, 0.8933, 1.4798 mT
Recovered J in uA/um: x/um, uniform, edge, edge tapered, edge without signs
  0.00  0.2449  0.0319  0.0535  1.3215
  1.00  0.2567  0.0768  0.0698  0.0053
  1.50  0.2488  0.4407  0.4121  -0.0013
  1.75  0.2669  0.9623  0.7277  0.0585
  2.00  0.1237  0.4168  0.3890  0.0146
  2.25  -0.0151  -0.0683  0.0434  0.0376
Uniform profile overshoot: 9.49 %
Edge current, true: 0.8500 uA
Edge current, recovered over 1.5 to 2.5 um on both sides: 0.8162 uA
Triangle error, smoothness rule: 2.02 % of peak
Triangle error, strict alternation: 13.11 % of peak
Nodes in first window for j_in = 3 j_out, b = a/2: 0
Edge imbalance: 5 %; first-node floor: 41.77 nA
Transparency: 0.70; critical temperature: 1.20 K
T = 0.90 K: second/first harmonic -0.0377, first-node floor 29.7 nA
  profile change with ideal signs: 0.10 % of edge density
  points given the right sign by smoothness rule: 99.0 %
T = 0.05 K: second/first harmonic -0.1445, first-node floor 117.3 nA
  profile change with ideal signs: 1.00 % of edge density
  points given the right sign by smoothness rule: 44.8 %
Lead-end shift, formula and numerical: 0.0977, 0.0980 um
Lead sheet resistance: 2.0 ohm; diffusion: 40 cm2/s
Lead sheet inductance: 4.21 pH; Pearl length: 6.69 um
Self-flux estimate, kinetic: 1.36 % of a flux quantum
Self-flux estimate, geometric: 0.24 % of a flux quantum
Thermal current scale 2ekT/hbar: 37.8 nA
Vortex-entry field estimate: 5.74 mT
Gap at 0.90 K: 0.1393 meV
Pair breaking at largest field, averaged over the lead: 0.0097 meV, 7.0 % of gap
ALL CHECKS PASSED
```
